\section*{Callaway's two-term lattice conductivity for an isotropic Debye solid}

\section{A case that can be seen through}

Consider a crystal whose lattice vibrations all travel at one speed $v$, so that a phonon of wavevector $\mathbf q$ has frequency $\omega=vq$ and velocity $\mathbf v=v\hat{\mathbf q}$. There are three branches, all alike, filled up to $q=q_D$. This is the isotropic Debye solid. The algebra uses atomic units, $\hbar=1$, with $k_B$ kept. The sign
\[
\sum \equiv 3\int_{q\le q_D}\frac{d^3q}{(2\pi)^3}
\]
denotes a sum over all modes per unit volume.

Since $\omega\mathbf v=v^2\mathbf q$, the heat flux $\mathbf J$ and the momentum density $\mathbf P$ are proportional:
\begin{equation}
\mathbf J=\sum\omega\mathbf v\,n=v^2\sum\mathbf q\,n=v^2\mathbf P .
\label{JP}
\end{equation}
Here $n$ is the phonon occupation. Whatever conserves momentum in this solid also conserves the heat flux.

Phonon collisions are of two kinds. Normal ones conserve the total wavevector. Resistive ones, such as umklapp, defect and boundary scattering, do not. Suppose that the resistive ones return every mode to equilibrium at the same rate $1/\tau_R$. In a weak, steady temperature gradient, $n$ on the drift side of the kinetic equation may be replaced by the local equilibrium value $n_0=[e^{\omega/k_BT}-1]^{-1}$, so that
\[
\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}
=(\text{normal collisions})-\frac{n-n_0}{\tau_R}.
\]
Multiply by $\mathbf q$ and sum. The normal collisions drop out, and $\sum\mathbf q\,n_0=0$ by symmetry. On the left $q_iv_j=\omega\hat q_i\hat q_j$, and the average of $\hat q_i\hat q_j$ over directions is $\delta_{ij}/3$. With the heat capacity per volume $C=\sum\omega\,\partial n_0/\partial T$,
\begin{equation}
\frac{C}{3}\nabla T=-\frac{\mathbf P}{\tau_R},
\qquad
\mathbf J=v^2\mathbf P=-\frac{Cv^2\tau_R}{3}\nabla T .
\label{gray}
\end{equation}
With $\mathbf J=-\kappa\nabla T$, the conductivity is $\kappa=Cv^2\tau_R/3$. Normal collisions have no influence on it, however frequent they are.

This simplicity is lost when $\tau_R$ depends on frequency. The gradient still fixes the total rate of momentum loss, $\sum\mathbf q\,n/\tau_R$, but the momentum itself now depends on how it is shared among frequencies, and normal collisions change that sharing. To treat this we need to know toward what distribution they drive the phonons.

\section{What each kind of collision leaves unchanged}

Take a three-phonon process $1+2\to3$ with $\omega_1+\omega_2=\omega_3$ and $\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G$. The reciprocal-lattice vector $\mathbf G$ is zero for a normal process and nonzero for umklapp. Try the Bose distribution drifting with velocity $\mathbf u$,
\begin{equation}
n_u=\frac{1}{e^{(\omega-\mathbf q\cdot\mathbf u)/k_BT}-1},
\qquad
\frac{n_u}{1+n_u}=e^{-(\omega-\mathbf q\cdot\mathbf u)/k_BT}.
\label{drift}
\end{equation}
The forward rate is proportional to $n_1n_2(1+n_3)$ and the backward rate to $(1+n_1)(1+n_2)n_3$, with the same matrix element. Their ratio is
\begin{align}
\frac{n_1n_2(1+n_3)}{(1+n_1)(1+n_2)n_3}
&=\exp\!\left[-\frac{\omega_1+\omega_2-\omega_3-(\mathbf q_1+\mathbf q_2-\mathbf q_3)\cdot\mathbf u}{k_BT}\right]\notag\\
&=e^{\mathbf G\cdot\mathbf u/k_BT}.
\end{align}
For $\mathbf G=0$ the ratio is one, so normal processes leave a drifting gas as it is. For $\mathbf G\cdot\mathbf u\neq0$ the two directions no longer balance, and umklapp changes the drift.

This motivates the collision model. Normal processes relax $n$ toward $n_u$ at the rate $1/\tau_N(\omega)$, and resistive ones relax it toward $n_0$ at the rate $1/\tau_R(\omega)$:
\begin{equation}
\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}
=-\frac{n-n_u}{\tau_N}-\frac{n-n_0}{\tau_R}.
\label{bte}
\end{equation}
Both rates are inputs. The Debye spectrum could not supply the normal one consistently: with a single speed, $q_3=q_1+q_2$ and $\mathbf q_3=\mathbf q_1+\mathbf q_2$ together force the three wavevectors to be parallel, and such collisions cannot bring different directions to a common drift. The model thus presupposes normal collisions that only a more realistic spectrum allows.

\section{Solving for the distribution}

Let $x=\omega/k_BT$. Differentiation of $n_0=(e^x-1)^{-1}$, with $\partial x/\partial T=-x/T$, gives
\begin{equation}
\frac{\partial n_0}{\partial T}=\frac{x}{T}\frac{e^x}{(e^x-1)^2}
=\frac{\omega}{k_BT^2}\,n_0(n_0+1).
\label{dn}
\end{equation}
In $n_u$ the argument $x$ is lowered by $\mathbf q\cdot\mathbf u/k_BT$. To first order,
\[
n_u-n_0=\frac{\mathbf q\cdot\mathbf u}{k_BT}\,n_0(n_0+1),
\]
which requires $u\ll v$ and $xu/v\ll1$ for the modes that matter.

In an isotropic solid the drift can point only along the gradient, and to first order it is proportional to it. Write
\begin{equation}
\mathbf u=-\beta v^2\,\frac{\nabla T}{T},
\label{u}
\end{equation}
where $\beta$ is an unknown time, the same for all modes. Now $v^2\mathbf q=\omega\mathbf v$, so $\mathbf q\cdot\mathbf u=-\beta\omega\,\mathbf v\cdot\nabla T/T$, and \eqref{dn} gives
\begin{equation}
n_u-n_0=-\beta\,\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}.
\label{nu}
\end{equation}

Define the combined rate $1/\tau_C=1/\tau_N+1/\tau_R$. In \eqref{bte} write $n-n_u=(n-n_0)-(n_u-n_0)$:
\[
\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}
=-\frac{n-n_0}{\tau_C}-\frac{\beta}{\tau_N}\,\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}.
\]
Hence
\begin{equation}
n-n_0=-\tau_C\left(1+\frac{\beta}{\tau_N}\right)\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}.
\label{sol}
\end{equation}
Both $n-n_0$ and $n_u-n_0$ change sign with $\mathbf q$. Neither carries net energy, so each collision term conserves energy to this order and no correction to the local temperature is needed.

\section{Momentum conservation fixes the drift}

The sums that follow share one form. For any function $F(\omega)$, the average over directions gives $1/3$, which cancels the three branches:
\[
\sum q_iv_j\frac{\partial n_0}{\partial T}F
=\delta_{ij}\int_0^{q_D}\frac{q^2dq}{2\pi^2}\,\omega\frac{\partial n_0}{\partial T}F .
\]
From \eqref{dn}, $\omega\,\partial n_0/\partial T=k_Bx^2e^x/(e^x-1)^2$, and $q^2dq=(k_BT/v)^3x^2dx$. With $x_D=vq_D/k_BT$ and
\begin{equation}
\langle F\rangle=\int_0^{x_D}\!F\,\frac{x^4e^x}{(e^x-1)^2}\,dx,
\qquad
K=\frac{k_B(k_BT)^3}{2\pi^2v},
\end{equation}
this becomes
\begin{equation}
\sum q_iv_j\frac{\partial n_0}{\partial T}F=\delta_{ij}\frac{K}{v^2}\langle F\rangle,
\qquad
\sum\omega v_iv_j\frac{\partial n_0}{\partial T}F=\delta_{ij}K\langle F\rangle .
\label{sums}
\end{equation}
The second relation follows from the first through $\omega v_i=v^2q_i$. Momentum and heat carry the same weight because the dispersion is linear. The trace of the first relation with $F=1$ gives $C=3K\langle1\rangle/v^2$.

Normal collisions as a whole must not change the momentum:
\begin{equation}
\sum\mathbf q\,\frac{n-n_u}{\tau_N}=0 .
\label{mom}
\end{equation}
Subtract \eqref{nu} from \eqref{sol} and divide by $\tau_N$. The factor multiplying $-\mathbf v\cdot\nabla T\,\partial n_0/\partial T$ is
\[
\frac{\tau_C}{\tau_N}+\frac{\beta\tau_C}{\tau_N^2}-\frac{\beta}{\tau_N}
=\frac{\tau_C}{\tau_N}-\frac{\beta}{\tau_N}\left(1-\frac{\tau_C}{\tau_N}\right)
=\frac{\tau_C}{\tau_N}-\frac{\beta\tau_C}{\tau_N\tau_R}.
\]
The last step uses $\tau_C/\tau_N+\tau_C/\tau_R=1$. By \eqref{sums}, condition \eqref{mom} says that the average of this factor vanishes, so
\begin{equation}
\beta=\frac{\langle\tau_C/\tau_N\rangle}{\langle\tau_C/(\tau_N\tau_R)\rangle}.
\label{beta}
\end{equation}
This is positive, so by \eqref{u} the phonon gas drifts from hot to cold.

\section{The two terms}

Insert \eqref{sol} into $\mathbf J=\sum\omega\mathbf v(n-n_0)$ and use the second relation in \eqref{sums}:
\[
\kappa=K\left\langle\tau_C\left(1+\frac{\beta}{\tau_N}\right)\right\rangle
=K\langle\tau_C\rangle+K\beta\left\langle\frac{\tau_C}{\tau_N}\right\rangle .
\]
With \eqref{beta} this is Callaway's conductivity,
\begin{equation}
\boxed{\;\kappa=\kappa_1+\kappa_2
=\frac{k_B(k_BT)^3}{2\pi^2v}\left[\langle\tau_C\rangle
+\frac{\langle\tau_C/\tau_N\rangle^2}{\langle\tau_C/(\tau_N\tau_R)\rangle}\right].\;}
\label{callaway}
\end{equation}
The first term is what remains if $\mathbf u$ is set to zero, that is, if normal collisions are treated as though they destroyed momentum. The second restores the momentum that they in fact hand on. The terms do not belong to two separate groups of phonons.

For rates independent of frequency, $\kappa_1=K\langle1\rangle\tau_C$ and $\kappa_2=K\langle1\rangle\tau_C\tau_R/\tau_N$. Their sum is $K\langle1\rangle\tau_C(1+\tau_R/\tau_N)=K\langle1\rangle\tau_R=Cv^2\tau_R/3$, in agreement with \eqref{gray}.

\section{Limits and bounds}

\textbf{Weak normal scattering.} Let $\langle\tau_R\rangle$ and $\langle\tau_R/\tau_N\rangle$ be finite, as they are when a boundary rate is present; a rate $\propto\omega^4$ alone makes $\langle\tau_R\rangle$ diverge. As $1/\tau_N\to0$ at all frequencies, the numerator of $\kappa_2$ is then of second order in $1/\tau_N$ and its denominator of first order. Hence $\kappa_2\to0$ and $\kappa\to K\langle\tau_R\rangle$. Each frequency conducts by itself, and lifetimes are averaged.

\textbf{Strong normal scattering.} Now $\tau_C\to0$ and $\tau_C/\tau_N\to1$, so $\kappa\to K\langle1\rangle^2/\langle1/\tau_R\rangle$. All modes share one drift, and resistive rates are averaged instead.

\textbf{No resistance.} Multiply $1/\tau_R$ by a factor $s$ and let $s\to0$ with $1/\tau_N$ fixed. Again $\tau_C/\tau_N\to1$, and $\kappa_2$ grows as $K\langle1\rangle^2/(s\langle1/\tau_R\rangle)$. The conductivity diverges, because nothing stops the drifting gas.

The first two limits bound $\kappa$ for any $\tau_N(\omega)$. For the upper bound, $\tau_R-\tau_C=\tau_C\tau_R/\tau_N$, and the Cauchy--Schwarz inequality gives
\[
\left\langle\frac{\tau_C}{\tau_N}\right\rangle^2\le
\left\langle\frac{\tau_C\tau_R}{\tau_N}\right\rangle
\left\langle\frac{\tau_C}{\tau_N\tau_R}\right\rangle
\;\Rightarrow\;
\kappa\le K\langle\tau_C\rangle+K\langle\tau_R-\tau_C\rangle=K\langle\tau_R\rangle .
\]
For the lower bound, set $b=\langle\tau_C/\tau_N\rangle$, $c=\langle\tau_C/(\tau_N\tau_R)\rangle$, $d=\langle\tau_C/\tau_R\rangle$ and $e=\langle\tau_C/\tau_R^2\rangle$. Then $b+d=\langle1\rangle$ and $c+e=\langle1/\tau_R\rangle$. The same inequality gives $d^2\le\langle\tau_C\rangle e$, and therefore
\[
\frac{\kappa}{K}=\langle\tau_C\rangle+\frac{b^2}{c}\ge\frac{d^2}{e}+\frac{b^2}{c}
\ge\frac{(d+b)^2}{e+c}=\frac{\langle1\rangle^2}{\langle1/\tau_R\rangle}.
\]
The last inequality holds because the difference of its two sides is $(dc-be)^2/[ec(e+c)]\ge0$.

\section{A heat-spreading substrate}

Aluminium nitride carries heat away from power transistors. The speeds and cell volume below are rough values for it; the scattering strengths are round model parameters, not first-principles results. Numbers are in ordinary units, with $\omega$ in rad/ps.

The longitudinal and transverse speeds are 110 and 62~\AA/ps. The Debye speed that preserves the low-frequency density of modes follows from $3/v^3=1/v_L^3+2/v_T^3$, so $v=69.0$~\AA/ps. For a primitive cell of $V=42$~\AA$^3$, one mode per branch and cell requires $q_D=(6\pi^2/V)^{1/3}=1.121$~\AA$^{-1}$. The cutoff energy $\hbar vq_D$ is $0.0509$~eV, and the cutoff temperature is $\theta=591$~K. The rates are
\[
\frac1{\tau_N}=AT\omega^2,\qquad
\frac1{\tau_R}=AT\omega^2e^{-\theta/3T}+D\omega^4+\frac vL ,
\]
with $A=1.0\times10^{-7}$~ps/K. The defect term has $D=V\Gamma/(4\pi v^3)=1.02\times10^{-9}$~ps$^3$ for a relative variance $\Gamma=10^{-4}$ of the mass of a primitive cell, and the wafer size is $L=5\times10^5$~nm.

At 300~K the averages are $\langle\tau_C\rangle=24.04$~ps, $\langle\tau_C/\tau_N\rangle=1.2925$ and $\langle\tau_C/(\tau_N\tau_R)\rangle=0.08716$~ps$^{-1}$. The prefactor, with $\hbar$ restored, is $K=k_B(k_BT/\hbar)^3/(2\pi^2v)=6.144$~W/(m\,K\,ps). Then
\begin{align*}
\beta&=1.2925/0.08716=14.83\ \text{ps},\\
\kappa_1&=6.144\times24.04=147.7\ \text{W/(m\,K)},\\
\kappa_2&=6.144\times(1.2925)^2/0.08716=117.8\ \text{W/(m\,K)}.
\end{align*}
The sum is $\kappa=265$~W/(m\,K), or $0.166$~eV/(ps\,\AA\,K). Dropping $\kappa_2$ would lose 44\% of it. This share is set by the chosen rates and is not a property of AlN: it is 7\% for normal scattering ten times weaker and 89\% for ten times stronger.

\begin{center}
\begin{tabular}{rrrr}
$T$ (K) & $\kappa_1$ & $\kappa_2$ & $\kappa$ (W/(m\,K))\\
30 & 325 & 418 & 743\\
100 & 325 & 262 & 587\\
300 & 148 & 118 & 265\\
400 & 110 & 83 & 193
\end{tabular}
\end{center}
The equal values of $\kappa_1$ at 30 and 100~K do not show that it is constant between them. The 30 and 100~K rows also stretch a simple rate law far from room temperature; good AlN crystals conduct well above 1000~W/(m\,K) at 100~K.

These values were tested by solving \eqref{bte} with the full Bose form of $n_u$, finding $\mathbf u$ numerically from \eqref{mom}, for gradients that make $u/v=10^{-5}$. At all four temperatures $\kappa$ and $\beta$ agreed with the formulas to a relative $10^{-8}$.

With the resistive rates held fixed at 300~K, the bounds are 189 and 401~W/(m\,K). Normal scattering ten times weaker gives 369, and ten times stronger gives 201~W/(m\,K). Normal collisions thus lower the conductivity here although they remove no momentum: they pass it from long-lived modes to modes that lose it faster.

\section{The model beside the real material}

Good AlN crystals conduct roughly 300~W/(m\,K) at room temperature. The model gives a value of similar size, but with round scattering strengths this is no prediction. Its $\theta$ counts acoustic modes only and is lower than a Debye temperature that counts all atoms. The assumption that matters most among those sized is linear dispersion. If the branches bend as $\omega=(2vq_D/\pi)\sin\varphi$ with $\varphi=\pi q/2q_D$, and the rate laws are kept, $\kappa$ falls by 55\% to 118~W/(m\,K). The direction of the change can be seen for rates proportional to $\omega^2$, classical heat capacity and no normal scattering. A mode then contributes in proportion to $v_g^2/\omega^2=\varphi^2\cot^2\varphi/q^2$, where $v_g$ is the group speed, and $\varphi\cot\varphi<1$. This argument gives the direction, not the size: without normal scattering the fall is 37\%, while in the full model $\kappa_1$ falls by 39\% and the drift term $\kappa_2$ by 76\%. Rates fitted with the Debye spectrum should therefore not be carried over to a realistic one.

The other changes, each made alone with the same rate laws, are smaller. Separate longitudinal and transverse speeds lower $\kappa$ by 6\%. Optical phonons, taken roughly at 0.08~eV with speed 20~\AA/ps and lifetime 2~ps, would add 1.4\% through the heat they carry themselves. This understates their part, because three of the nine optical branches of wurtzite are acoustic branches folded back into the zone, at lower energy: extending the linear branches to a cell of half the volume, with the same rate laws, adds 10\%. The scattering of acoustic phonons by optical ones is not sized here. Operation at 400~K instead of 300~K costs 27\% in the model; measured crystals fall more steeply.

With $L=1000$~nm in the boundary rate, as a rough stand-in for a thin film, the model gives 211~W/(m\,K), 21\% less than the wafer. The effective mean free path $3\kappa/(Cv)$, which includes the drift term and is longer than the average distance between collisions, is 141~nm, and frequency-independent rates would give a loss of only $1-1/(1+0.141)=12\%$. The excess comes from the spread of lifetimes over frequency. The length $L$ is not simply a film thickness, and the uniform rate $v/L$ ignores how the drift varies across a film. Solving \eqref{bte} for flow along a film 1000~nm thick with diffusely scattering walls gives about 235~W/(m\,K), a loss of only 12\%.

A steep device gradient of $0.01$~K/nm gives $u/v=0.0034$, and the full Bose form of the drift then changes $\kappa$ by a relative $2\times10^{-7}$. Only the smallness of this figure matters: at this order the normal term no longer conserves energy, and restoring that alters the figure by as much as its own size. The temperature falls by 0.5\% over a mean free path, so the local description is reasonable for the average phonon. Phonons with much longer paths also carry heat, as the boundary rate shows: with $L$ equal to seven mean free paths it removes a fifth of the conductivity, against 12\% for frequency-independent rates. Near a hot spot only a few mean free paths wide the local description is already doubtful, and below one mean free path it fails.

Among the errors not sized here are the anisotropy of the wurtzite crystal and the replacement of the collision integral by two relaxation rates. A first-principles calculation addresses both by computing the phonon spectrum and the scattering matrix and solving the linearized kinetic equation with them. The remaining figures are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
longitudinal, transverse speed: 110, 62 angstrom/ps
Debye mean speed v: 68.97 angstrom/ps
primitive cell volume: 42 angstrom^3
cutoff q_D: 1.1213 1/angstrom
cutoff energy: 0.05091 eV
cutoff temperature: 590.7 K
normal rate / (T omega^2): 1.0e-07 ps/K
umklapp rate / (T omega^2 exp(-theta/3T)): 1.0e-07 ps/K
mass variance: 1.0e-04 (no unit)
defect rate / omega^4: 1.019e-09 ps^3
wafer size in boundary rate v/L: 500000 nm
detailed-balance ratio, normal: 1.000000 (no unit)
detailed-balance ratio, umklapp: 1.165051 (no unit)
300 K <tC>: 24.0413 ps
300 K <tC/tN>: 1.29246 (no unit)
300 K <tC/(tN tR)>: 0.087156 1/ps
300 K beta: 14.829 ps
300 K prefactor: 6.1442 W/(m K ps)
T (K), kappa1, kappa2, kappa (W/(m K)), kappa2/kappa (no unit):
  30  324.81  418.43  743.24  0.5630
  100  325.28  261.69  586.97  0.4458
  300  147.71  117.76  265.47  0.4436
  400  110.37  82.76  193.13  0.4285
300 K kappa converted: 0.16570 eV/(ps angstrom K)
300 K without normal scattering: 401.05 W/(m K)
300 K strong-normal limit: 189.24 W/(m K)
300 K normal rate x0.1: 368.92 W/(m K)
300 K normal rate x10: 200.60 W/(m K)
largest relative gap, kinetic equation: 7.2e-09
largest relative gap, collision matrix: 3.5e-13
Neglected effects at 300 K, same rate laws:
separate branch speeds: kappa 249.10 W/(m K), change -6.2 %
sine-bent branches: kappa 118.47 W/(m K), change -55.4 %
optical inputs: 0.08 eV, 20 angstrom/ps, 2 ps
optical heat transport: 3.75 W/(m K), 1.4 % of kappa
film size in boundary rate: 1000 nm
film: kappa 210.65 W/(m K), change -20.6 %
use at 400 K: change -27.3 %
acoustic heat capacity: 5.1093e-06 eV/(K angstrom^3)
mean free path 3 kappa/(C v): 141.1 nm
device gradient: 0.010 K/nm
drift speed there: 0.2352 angstrom/ps, u/v = 3.41e-03
relative change of kappa from full Bose drift: -1.7e-07
temperature drop per mean path / T: 4.70e-03
\end{verbatim}
